# Switching the cathode condition when an electromigration void nucleates: verification in Python

```python
"""
Result under test: in a blocked line whose cathode is switched from zero flux
to zero stress at a critical tension, the void length (volume/cross-section) is
  integral of (kappa/B)(d stress/dx + G) dt at the cathode
  = (drop of the integral of stress over the line)/B.
Stress: tension positive, Pa. x runs from cathode to anode, along electron flow.
B: effective confined modulus; G: wind force/atomic volume; kappa = D B Omega/kT.
The simulation is compared with eigenfunction series. A quadrature of its own
wall gradient tests the time stepping and the wall condition.
All internal quantities are SI. Parameters are rough interconnect-like values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

length, line_width, line_height = 50e-6, 100e-9, 200e-9
temperature, current_density = 573.15, 2e10
resistivity, charge_number = 4e-8, 1.0
atomic_volume, modulus, diffusivity = 1.2e-29, 20e9, 1e-15
initial_stress, critical_stress = 100e6, 300e6
thermal_energy = const.k * temperature
kappa = diffusivity * modulus * atomic_volume / thermal_energy
wind = const.e * charge_number * resistivity * current_density / atomic_volume

# Cells are refined towards the cathode.
cells = 400
faces_x = length * np.expm1(5 * np.linspace(0, 1, cells + 1)) / np.expm1(5)
cell_size = np.diff(faces_x)
centre = 0.5 * (faces_x[1:] + faces_x[:-1])
GAMMA = 1 - 1 / np.sqrt(2)


def advance(stress, dt, gradient, void, wall=0.0, beta=0.0):
    """One L-stable step; returns new stress and void-length increment.
    beta is the exponent per Pa of a stress-dependent diffusivity."""
    face_kappa = kappa * np.exp(beta * 0.5 * (stress[1:] + stress[:-1]))
    link = face_kappa / np.diff(centre)
    wall_kappa = kappa * np.exp(beta * wall) if void else 0.0
    wall_link = 2 * wall_kappa / cell_size[0]

    def flux(s):
        f = np.zeros(cells + 1)
        f[1:-1] = link * np.diff(s) + face_kappa * gradient
        f[0] = wall_link * (s[0] - wall) + wall_kappa * gradient
        return f

    left = np.concatenate(([wall_link], link))
    right = np.concatenate((link, [0.0]))
    scale = GAMMA * dt / cell_size
    band = np.zeros((3, cells))
    band[0, 1:] = -(scale * right)[:-1]
    band[1] = 1 + scale * (left + right)
    band[2, :-1] = -(scale * left)[1:]
    source = GAMMA * dt * np.diff(flux(np.zeros(cells))) / cell_size
    first = flux(solve_banded((1, 1), band, stress + source))
    middle = stress + (1 - GAMMA) * dt * np.diff(first) / cell_size
    second = flux(solve_banded((1, 1), band, middle + source))
    mean_flux = (1 - GAMMA) * first + GAMMA * second
    new = stress + dt * np.diff(mean_flux) / cell_size
    return new, dt * mean_flux[0] / modulus


def nucleate(gradient, beta=0.0):
    """Zero-flux stage; returns time and profile at the critical tension."""
    def excess(s):
        return s[0] + gradient * cell_size[0] / 2 - critical_stress
    stress, now = np.full(cells, initial_stress), 0.0
    for later in np.geomspace(1.0, 1e6, 400):
        trial = advance(stress, later - now, gradient, False, beta=beta)[0]
        if excess(trial) >= 0:
            dt = brentq(lambda d: excess(
                advance(stress, d, gradient, False, beta=beta)[0]),
                0, later - now)
            return now + dt, advance(stress, dt, gradient, False, beta=beta)[0]
        stress, now = trial, later
    return None, stress


def grow(start, gradient, times, wall=0.0, beta=0.0):
    """Zero-stress stage; returns void length, stress-integral length,
    wall gradient from a parabola through the wall, and final profile."""
    stress, now, void = start.copy(), 0.0, 0.0
    content = np.dot(cell_size, start)
    x1, x2 = centre[:2]
    rows = []
    for later in times:
        stress, gain = advance(stress, later - now, gradient, True, wall, beta)
        void, now = void + gain, later
        slope = (stress[0] * x2 / x1 - stress[1] * x1 / x2) / (x2 - x1)
        rows.append((void, (content - np.dot(cell_size, stress)) / modulus,
                     slope))
    return (*np.array(rows).T, stress)


# Analytic series in scaled time theta = kappa t/length^2.
odd = np.arange(1, 4000, 2)


def cathode_series(theta):
    decay = np.exp(-(odd * np.pi) ** 2 * theta)
    return wind * length * (0.5 - np.sum(4 * decay / (odd * np.pi) ** 2))


def series_time(rise, kap=kappa):
    theta = brentq(lambda q: cathode_series(q) - rise, 1e-6, 10, xtol=1e-14)
    return theta * length ** 2 / kap


nucleation_series = series_time(critical_stress - initial_stress)
saturated = (initial_stress * length + wind * length ** 2 / 2) / modulus
lam = (np.arange(600) + 0.5) * np.pi / length
wave = odd[:40] * np.pi / length
amplitude = (4 * wind / (length * wave ** 2)
             * np.exp(-kappa * wave ** 2 * nucleation_series))
overlap = lam[:, None] / (lam[:, None] ** 2 - wave ** 2)
coefficient = 2 / length * ((initial_stress + wind * length / 2) / lam
                            - overlap @ amplitude)


def void_series(tau):
    return saturated - np.sum(coefficient / lam
                              * np.exp(-kappa * lam ** 2 * tau)) / modulus


# Main simulation and accuracy tests. The first growth step is far shorter
# than the diffusion time of the first cell, so the jump at the switch is resolved.
nucleation_time, profile = nucleate(wind)
assert abs(nucleation_time / nucleation_series - 1) < 1e-3
first_step, jump_time = 1e-5, 1.0
cell_time = cell_size[0] ** 2 / kappa
assert first_step < cell_time
report = np.array([60.0, 600.0, 3600.0, 14400.0, 72000.0])
times = np.union1d(np.geomspace(first_step, 1e6, 700),
                   np.append(report, jump_time))
void, from_stress, slope, final = grow(profile, wind, times)
pick = np.searchsorted(times, report)
series_values = np.array([void_series(t) for t in report])
assert np.max(np.abs(void[pick] / series_values - 1)) < 3e-3
closure = np.max(np.abs(void - from_stress)) / void[-1]
assert closure < 1e-10
assert abs(void[-1] / saturated - 1) < 1e-3
assert np.max(np.abs(final + wind * centre)) < 1e-3 * wind * length

# Wall flux read from the computed profile, integrated in the square root of time.
# This tests the time stepping and the wall condition, not the mesh accuracy.
root = np.sqrt(times)
integrand = 2 * root * kappa * (slope + wind) / modulus
quadrature = np.array([integrand[0] * root[0]
                       + trapezoid(integrand[:i + 1], root[:i + 1])
                       for i in pick])
assert np.max(np.abs(quadrature / from_stress[pick] - 1)) < 5e-3

# A single step across the jump, if much longer than the first cell's diffusion
# time, ends with a wall flux of the wrong sign.
jump_resolved = slope[np.searchsorted(times, jump_time)] + wind
jump_law = critical_stress / np.sqrt(np.pi * kappa * jump_time)
jump_coarse = grow(profile, wind, [jump_time])[2][0] + wind
assert abs(jump_resolved / jump_law - 1) < 0.02
assert jump_coarse < 0

# One huge step closes the balance but gives an inaccurate volume.
coarse_time = 7200.0
coarse, coarse_stress, _, _ = grow(profile, wind, [coarse_time])
coarse_closure = abs(coarse[0] / coarse_stress[0] - 1)
coarse_error = coarse[0] / void_series(coarse_time) - 1
assert coarse_closure < 1e-10 and abs(coarse_error) > 0.01

# Short-time laws and the threshold for nucleation.
half_line = np.pi * (critical_stress - initial_stress) ** 2 / (
    4 * kappa * wind ** 2)
small_rise = 50e6
assert abs(np.pi * small_rise ** 2 / (4 * kappa * wind ** 2)
           / series_time(small_rise) - 1) < 1e-3
early = 2 * critical_stress / modulus * np.sqrt(kappa * report / np.pi)
assert abs(early[0] / series_values[0] - 1) < 5e-3
threshold = 2 * atomic_volume * (critical_stress - initial_stress) / (
    const.e * charge_number * resistivity)
ratio = threshold / (current_density * length)
assert nucleate(0.97 * ratio * wind)[0] is None
assert nucleate(1.03 * ratio * wind)[0] is not None

# Switching the current off at nucleation isolates stored tension.
off, _, _, _ = grow(profile, 0.0, times)
stored = initial_stress * length / modulus
drift = kappa * wind / modulus
assert abs(off[-1] / stored - 1) < 1e-3
assert abs((void[pick[1]] - off[pick[1]]) / (drift * report[1]) - 1) < 1e-3

width_time = np.interp(line_width, void, root) ** 2
width_series = brentq(lambda t: void_series(t) - line_width, 60, 1e5)
assert abs(width_time / width_series - 1) < 5e-3
width_early = np.pi / kappa * (line_width * modulus
                               / (2 * critical_stress)) ** 2

# Neglected effects: stress-dependent diffusion, capillarity, shortening.
beta = atomic_volume / thermal_energy
beta_time, beta_profile = nucleate(wind, beta)
beta_void, _, _, _ = grow(beta_profile, wind, times, beta=beta)
beta_width = np.interp(line_width, beta_void, root) ** 2
assert abs(beta_void[-1] / saturated - 1) < 2e-3
surface_energy = 1.5
capillary = 2 * surface_energy * (1 / line_width + 1 / line_height)
cap_void, _, _, _ = grow(profile, wind, times, wall=capillary)
assert abs(cap_void[-1] / (saturated - capillary * length / modulus) - 1) < 1e-3
shortened = brentq(lambda v: v - (initial_stress * length
                   + wind * (length - v) ** 2 / 2) / modulus, 0, length / 2)

# Joule heat: 45-degree spreading in dielectric; one-sided metal fin at a gap.
dielectric_k, dielectric_depth = 0.3, 1e-6
thermal_res = np.log(1 + 2 * dielectric_depth / line_width) / (2 * dielectric_k)
assert abs(quad(lambda z: 1 / (dielectric_k * (line_width + 2 * z)),
                0, dielectric_depth)[0] / thermal_res - 1) < 1e-8
area = line_width * line_height
line_heating = current_density ** 2 * resistivity * area * thermal_res
liner_thickness, liner_resistivity = 3e-9, 2e-6
liner_area = liner_thickness * (line_width + 2 * line_height)
liner_per_length = liner_resistivity / liner_area
line_resistance = resistivity * length / area
metal_k = np.pi ** 2 / 3 * (const.k / const.e) ** 2 * temperature / resistivity
fin = np.sqrt(metal_k * area / thermal_res)
gap_power = (current_density * area) ** 2 * liner_per_length * line_width
gap_heating = gap_power / fin
nodes = 2000
dx = length / nodes
conduct = metal_k * area / dx
heat_band = np.full((3, nodes), -conduct)
heat_band[1] = 2 * conduct + dx / thermal_res
heat_band[1, [0, -1]] -= conduct
heat_source = np.zeros(nodes)
heat_source[0] = gap_power
assert abs(solve_banded((1, 1), heat_band, heat_source)[0]
           / gap_heating - 1) < 0.01

# Same current and resistivity at use temperature, with thermal tension added.
use_temperature, activation, expansion_gap = 378.15, 0.9, 14e-6
use_kappa = kappa * temperature / use_temperature * np.exp(
    -activation * const.e / const.k * (1 / use_temperature - 1 / temperature))
added = 3 * modulus * expansion_gap * (temperature - use_temperature)
use_plain = series_time(critical_stress - initial_stress, use_kappa)
use_added = series_time(critical_stress - initial_stress - added, use_kappa)

hour, nm, mpa = 3600.0, 1e-9, 1e6
print(f"Line length {length*1e6:.0f} um; width {line_width/nm:.0f} nm; "
      f"height {line_height/nm:.0f} nm")
print(f"Temperature {temperature:.2f} K; current {current_density/1e10:.1f} MA/cm2")
print(f"Resistivity {resistivity*1e8:.1f} uohm cm; charge number {charge_number:.1f}")
print(f"Atomic volume {atomic_volume*1e27:.4f} nm3; modulus {modulus/1e9:.0f} GPa")
print(f"Diffusivity {diffusivity*1e4:.2e} cm2/s; kappa {kappa*1e4:.4e} cm2/s")
print(f"Initial tension {initial_stress/mpa:.0f} MPa; "
      f"critical {critical_stress/mpa:.0f} MPa")
print(f"Wind gradient G {wind/1e12:.3f} MPa/um")
print(f"Blocked-line maximum tension "
      f"{(initial_stress+wind*length/2)/mpa:.1f} MPa")
print(f"jL: example {current_density*length/100:.0f}, "
      f"threshold {threshold/100:.0f} A/cm")
print(f"Cells {cells}; first cell {cell_size[0]/nm:.2f} nm; "
      f"last {cell_size[-1]/nm:.0f} nm")
print(f"First growth step {first_step:.0e} s; "
      f"first-cell diffusion time {cell_time:.1e} s")
print(f"Nucleation: simulation {nucleation_time/hour:.4f} h; "
      f"series {nucleation_series/hour:.4f} h")
print(f"Nucleation from half-line law {half_line/hour:.4f} h")
print("Growth time s | void nm: flux, stress integral, series, early law")
for t, i, s, e in zip(report, pick, series_values, early):
    print(f"{t:.0f} | {void[i]/nm:.2f}, {from_stress[i]/nm:.2f}, "
          f"{s/nm:.2f}, {e/nm:.2f}")
print("Void from wall-gradient quadrature, same times, nm: "
      + ", ".join(f"{q/nm:.2f}" for q in quadrature))
print(f"Wall driving gradient at {jump_time:.0f} s, MPa/um: resolved "
      f"{jump_resolved/1e12:.0f}; law {jump_law/1e12:.0f}; "
      f"one step {jump_coarse/1e12:.0f}")
print(f"Largest balance error / final void {closure:.1e}")
print(f"One {coarse_time:.0f} s step: balance error {coarse_closure:.1e}; "
      f"volume error {100*coarse_error:.2f} %")
print(f"Saturated void: simulation {void[-1]/nm:.2f} nm; "
      f"formula {saturated/nm:.2f} nm")
print(f"Saturated void volume {saturated*area*1e18:.5f} um3")
print(f"Stored-tension void with current off {off[-1]/nm:.2f} nm")
print(f"Wind drift speed {drift*hour/nm:.2f} nm/h")
print(f"Added by current after {report[1]:.0f} s: "
      f"{(void[pick[1]]-off[pick[1]])/nm:.3f} nm")
print(f"Growth to one width: simulation {width_time/hour:.4f} h; "
      f"series {width_series/hour:.4f} h")
print(f"Growth to one width: early law {width_early/hour:.4f} h; "
      f"drift alone {line_width/drift/hour:.3f} h")
print(f"Total time to one-width void {(nucleation_time+width_time)/hour:.3f} h")
print(f"Slowest growth relaxation time {1/(kappa*lam[0]**2)/hour:.2f} h")
print(f"Anode stress at saturation {-wind*length/mpa:.1f} MPa")
print(f"Diffusivity factor at critical tension {np.exp(beta*critical_stress):.2f}")
print(f"Stress-dependent D: nucleation {beta_time/hour:.2f} h; "
      f"growth to one width {beta_width/hour:.2f} h")
print(f"Surface energy {surface_energy:.1f} J/m2; capillary stress "
      f"{capillary/mpa:.1f} MPa")
print(f"Saturated void with capillarity {cap_void[-1]/nm:.1f} nm")
print(f"Saturated void with line shortening {shortened/nm:.1f} nm")
print(f"Dielectric: conductivity {dielectric_k:.1f} W/(m K); "
      f"depth {dielectric_depth*1e6:.1f} um")
print(f"Intact-line heating {line_heating:.2f} K")
print(f"Liner: thickness {liner_thickness/nm:.0f} nm; "
      f"resistivity {liner_resistivity*1e8:.0f} uohm cm")
print(f"Line resistance {line_resistance:.1f} ohm; one-width gap adds "
      f"{liner_per_length*line_width:.1f} ohm")
print(f"Upper bound on metal-edge heating: one-width gap {gap_heating:.1f} K; "
      f"saturated gap {gap_heating*saturated/line_width:.0f} K")
print(f"Use temperature {use_temperature:.2f} K; activation {activation:.1f} eV")
print(f"Expansion mismatch {expansion_gap*1e6:.0f} ppm/K; "
      f"added tension {added/mpa:.1f} MPa")
year = const.year
print(f"Use nucleation: same tension {use_plain/year:.2f} years; "
      f"with added tension {use_added/year:.3f} years")
print("tests ok")
```

Output:

```
Line length 50 um; width 100 nm; height 200 nm
Temperature 573.15 K; current 2.0 MA/cm2
Resistivity 4.0 uohm cm; charge number 1.0
Atomic volume 0.0120 nm3; modulus 20 GPa
Diffusivity 1.00e-11 cm2/s; kappa 3.0329e-10 cm2/s
Initial tension 100 MPa; critical 300 MPa
Wind gradient G 10.681 MPa/um
Blocked-line maximum tension 367.0 MPa
jL: example 10000, threshold 7490 A/cm
Cells 400; first cell 4.27 nm; last 625 nm
First growth step 1e-05 s; first-cell diffusion time 6.0e-04 s
Nucleation: simulation 2.7195 h; series 2.7195 h
Nucleation from half-line law 2.5220 h
Growth time s | void nm: flux, stress integral, series, early law
60 | 22.86, 22.86, 22.86, 22.83
600 | 72.95, 72.95, 72.95, 72.20
3600 | 186.48, 186.48, 186.48, 176.86
14400 | 403.69, 403.69, 403.69, 353.72
72000 | 826.15, 826.15, 826.14, 790.94
Void from wall-gradient quadrature, same times, nm: 22.88, 72.97, 186.49, 403.69, 826.12
Wall driving gradient at 1 s, MPa/um: resolved 972; law 972; one step -722
Largest balance error / final void 4.6e-16
One 7200 s step: balance error 0.0e+00; volume error 4.99 %
Saturated void: simulation 917.57 nm; formula 917.57 nm
Saturated void volume 0.01835 um3
Stored-tension void with current off 250.00 nm
Wind drift speed 58.31 nm/h
Added by current after 600 s: 9.719 nm
Growth to one width: simulation 0.3080 h; series 0.3080 h
Growth to one width: early law 0.3197 h; drift alone 1.715 h
Total time to one-width void 3.028 h
Slowest growth relaxation time 9.28 h
Anode stress at saturation -534.1 MPa
Diffusivity factor at critical tension 1.58
Stress-dependent D: nucleation 2.24 h; growth to one width 0.27 h
Surface energy 1.5 J/m2; capillary stress 45.0 MPa
Saturated void with capillarity 805.1 nm
Saturated void with line shortening 893.9 nm
Dielectric: conductivity 0.3 W/(m K); depth 1.0 um
Intact-line heating 1.62 K
Liner: thickness 3 nm; resistivity 200 uohm cm
Line resistance 100.0 ohm; one-width gap adds 133.3 ohm
Upper bound on metal-edge heating: one-width gap 18.2 K; saturated gap 167 K
Use temperature 378.15 K; activation 0.9 eV
Expansion mismatch 14 ppm/K; added tension 163.8 MPa
Use nucleation: same tension 2.47 years; with added tension 0.075 years
tests ok
```
